# Chebyshev transmission through N barrier sites and the lattice decay constant: test program

```python
"""Transmission through N identical barrier sites between uniform chains.

Result under test:
  T = 4 g^2 sin^2(k) / (4 g^2 sin^2(k) + F^2),
  F = U_N(x) + 2 g cos(k) U_{N-1}(x) + g^2 U_{N-2}(x),
and, for |x| > 1, T -> P exp(-2 q N) with cosh(q) = |x|.
Symbols: lead site energy 0, lead hopping -t; barrier site energy eb,
barrier hopping -tb; end bonds -tc; E = -2 t cos(k), k = phase per site;
x = (E - eb)/(2 tb); g = tc^2/(t tb); U_n = Chebyshev, second kind;
q = decay per site of the amplitude.
The independent road is a direct solution of the site equations with
an incoming, a reflected and a transmitted wave.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.special import digamma


def cheb_u(n, x):
    """U_n(x) by recursion, with U_{-1} = 0 and U_0 = 1."""
    previous, current = np.zeros_like(x, dtype=float), np.ones_like(x, dtype=float)
    if n == -1:
        return previous
    for _ in range(n):
        previous, current = current, 2 * x * current - previous
    return current


def f_value(E, N, eb, tb, t, tc):
    x, g, cos_k = (E - eb) / (2 * tb), tc**2 / (t * tb), -E / (2 * t)
    return cheb_u(N, x) + 2 * g * cos_k * cheb_u(N - 1, x) + g**2 * cheb_u(N - 2, x)


def t_formula(E, N, eb, tb, t, tc):
    g = tc**2 / (t * tb)
    flux = 4 * g**2 * (1 - (E / (2 * t))**2)
    return flux / (flux + f_value(E, N, eb, tb, t, tc)**2)


def prefactor(E, eb, tb, t, tc):
    x, g, cos_k = (E - eb) / (2 * tb), tc**2 / (t * tb), -E / (2 * t)
    q = np.arccosh(abs(x))
    bracket = np.exp(q) + 2 * g * np.sign(x) * cos_k + g**2 * np.exp(-q)
    return 16 * g**2 * (1 - cos_k**2) * np.sinh(q)**2 / bracket**2


def scatter(E, sites, tb, t, tc, left=0.0, right=0.0):
    """Solve the site equations; return transmission and reflection."""
    sites = np.asarray(sites, dtype=float)
    N = len(sites)
    k_left = np.arccos((left - E) / (2 * t))
    k_right = np.arccos((right - E) / (2 * t))
    diagonal = np.concatenate(([E - left + t * np.exp(1j * k_left)], E - sites,
                               [E - right + t * np.exp(1j * k_right)]))
    bonds = np.concatenate(([tc], np.full(N - 1, tb), [tc]))
    matrix = np.diag(diagonal) + np.diag(bonds, 1) + np.diag(bonds, -1)
    source = np.zeros(N + 2, dtype=complex)
    source[0] = -(E - left) - t * np.exp(-1j * k_left)
    source[1] = -tc
    wave = np.linalg.solve(matrix, source)
    return (abs(wave[-1])**2 * np.sin(k_right) / np.sin(k_left), abs(wave[0])**2)


# ---- lead end-site Green function: formula against a long damped chain
for E in (-1.2, 0.4, 2.0):
    t, green = 1.5, 0.0
    for _ in range(50000):
        green = 1 / (E + 1e-3j - t**2 * green)
    k = np.arccos(-E / (2 * t))
    # damping of 1e-3 shifts the value by a few times 1e-4
    assert abs(green + np.exp(1j * k) / t) < 1e-3

# ---- general transmission formula, Green-function form, determinant, flux
rng = np.random.default_rng(7)
worst, inside, outside = 0.0, 0, 0
for _ in range(400):
    N = int(rng.integers(1, 7))
    E, eb = rng.uniform(-1.9, 1.9), rng.uniform(-2.5, 2.5)
    tb, tc, t = rng.uniform(0.6, 1.6), rng.uniform(0.4, 1.5), 1.0
    T_direct, R_direct = scatter(E, [eb] * N, tb, t, tc)
    T_cheb = t_formula(E, N, eb, tb, t, tc)
    worst = max(worst, abs(T_cheb / T_direct - 1))
    assert abs(T_direct + R_direct - 1) < 1e-9
    H = eb * np.eye(N) - tb * (np.eye(N, k=1) + np.eye(N, k=-1))
    x = (E - eb) / (2 * tb)
    assert np.isclose(np.linalg.det(E * np.eye(N) - H), tb**N * cheb_u(N, x),
                      rtol=1e-8, atol=1e-10)
    k = np.arccos(-E / (2 * t))
    A = (E * np.eye(N) - H).astype(complex)
    A[0, 0] += tc**2 / t * np.exp(1j * k)
    A[-1, -1] += tc**2 / t * np.exp(1j * k)
    width = 2 * tc**2 * np.sin(k) / t
    T_green = width**2 * abs(np.linalg.inv(A)[0, -1])**2
    assert abs(T_green / T_direct - 1) < 1e-7
    inside += abs(x) < 1
    outside += abs(x) > 1
assert worst < 1e-7 and inside > 50 and outside > 50

# ---- equal hoppings: compact form and perfect transmission
t, V, N = 1.0, 0.5, 7
for E in (-1.7, -0.3, 1.1, 1.9):
    sin_k = np.sqrt(1 - (E / 2)**2)
    compact = 1 / (1 + (V / (2 * sin_k) * cheb_u(N - 1, (E - V) / 2))**2)
    assert abs(compact - scatter(E, [V] * N, t, t, t)[0]) < 1e-10
resonances = [V + 2 * np.cos(m * np.pi / N) for m in range(1, N)]
resonances = [E for E in resonances if abs(E) < 2]
assert len(resonances) >= 4
for E in resonances:
    assert abs(scatter(E, [V] * N, t, t, t)[0] - 1) < 1e-10

# ---- decay outside the barrier band, below and above it, for several leads
for eb in (2.9, -2.3):
    E, tb, N = 0.3, 1.0, 14
    q = np.arccosh(abs(E - eb) / (2 * tb))
    gap_to_edge = abs(E - eb) - 2 * tb
    for t, tc in ((0.8, 0.5), (0.8, 1.3), (1.5, 0.5), (1.5, 1.3)):
        T1 = scatter(E, [eb] * N, tb, t, tc)[0]
        T2 = scatter(E, [eb] * (N + 1), tb, t, tc)[0]
        # corrections are of the order of T itself, below 1e-7
        assert abs(np.log(T1 / T2) - 2 * q) < 1e-6
        assert abs(np.log(T1 / T2) - 4 * np.arcsinh(np.sqrt(gap_to_edge / (4 * tb)))) < 1e-6
        assert abs(T1 / (prefactor(E, eb, tb, t, tc) * np.exp(-2 * q * N)) - 1) < 1e-6

# ---- barrier band edge: inverse-square law
for sign in (1, -1):
    E, tb, t, tc, N = 0.3, 1.0, 1.2, 0.9, 800
    g, cos_k = tc**2 / (t * tb), -E / (2 * t)
    limit = 4 * g**2 * (1 - cos_k**2) / (1 + 2 * g * sign * cos_k + g**2)**2
    T_edge = scatter(E, [E - 2 * sign * tb] * N, tb, t, tc)[0]
    assert abs(T_edge * N**2 / limit - 1) < 0.01  # corrections fall as 1/N

# ---- continuum limit: rectangular barrier, hbar^2/2m = 1, width 1
spacing, kinetic, height = 0.01, 1.0, 2.0
t = 1 / spacing**2
T_lattice = scatter(kinetic - 2 * t, [height] * 100, t, t, t)[0]
T_continuum = 1 / (1 + height**2 * np.sinh(np.sqrt(height - kinetic))**2
                   / (4 * kinetic * (height - kinetic)))
assert abs(T_lattice / T_continuum - 1) < 1e-3  # lattice error is of order spacing^2

# ---- worked example: silicon layer between nickel-silicide electrodes
a, N = 0.25, 16                      # nm, sites
barrier, mass, mass_heavy = 0.65, 0.19, 0.92   # rough typical values
permittivity, gap_small, gap_large = 11.7, 1.1, 4.0   # rough typical values
t, tc, E = 1.5, 2.0, 0.0             # eV, round model choices
d = N * a
kinetic_unit = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # eV nm^2
tb = kinetic_unit / (mass * a**2)
eb = barrier + 2 * tb
x, g = (E - eb) / (2 * tb), tc**2 / (t * tb)
q = np.arccosh(abs(x))
kappa = q / a
T0 = t_formula(E, N, eb, tb, t, tc)
T_direct = scatter(E, [eb] * N, tb, t, tc)[0]
assert abs(T0 / T_direct - 1) < 1e-7
P = prefactor(E, eb, tb, t, tc)
kappa_cont = np.sqrt(barrier * mass / kinetic_unit)
tb_half = kinetic_unit / (mass * (a / 2)**2)
kappa_half = np.arccosh(1 + barrier / (2 * tb_half)) / (a / 2)
assert kappa < kappa_half < kappa_cont

print(f"site spacing: {a:.2f} nm; sites: {N}; thickness: {d:.2f} nm")
print(f"barrier above Fermi level (rough): {barrier:.2f} eV")
print(f"light mass (rough): {mass:.2f} electron masses")
print(f"lead hopping t: {t:.2f} eV; end-bond hopping tc: {tc:.2f} eV")
print(f"barrier hopping tb: {tb:.4f} eV")
print(f"barrier site energy from Fermi level: {eb:.4f} eV")
print(f"lead phase per site ka: {np.arccos(-E / (2 * t)):.4f} rad")
print(f"x: {x:.6f} (no unit); gamma: {g:.5f} (no unit)")
for n in (N, N - 1, N - 2):
    print(f"U_{n}(x): {cheb_u(n, x):.3f} (no unit)")
print(f"F_{N}: {f_value(E, N, eb, tb, t, tc):.3f} (no unit)")
print(f"transmission, Chebyshev formula: {T0:.5e} (no unit)")
print(f"transmission, site equations: {T_direct:.5e} (no unit)")
print(f"kappa*a: {q:.5f} (no unit); prefactor P: {P:.5f} (no unit)")
for n in (1, 2, 4, 8, 12, 16):
    Tn = t_formula(E, n, eb, tb, t, tc)
    print(f"N={n}: T {Tn:.4e}, P*exp(-2*kappa*N*a) {P * np.exp(-2 * q * n):.4e} (no unit)")
slope = np.log(scatter(E, [eb] * (N - 1), tb, t, tc)[0] / T_direct) / a
assert abs(slope / (2 * kappa) - 1) < 1e-4
print(f"amplitude decay constant kappa: {kappa:.5f} 1/nm")
print(f"transmission decay constant 2*kappa: {2 * kappa:.5f} 1/nm")
print(f"slope of -ln T from N=15 to 16: {slope:.5f} 1/nm")
print(f"decades of transmission lost: {2 * kappa / np.log(10):.4f} per nm")
print(f"kappa with spacing halved: {kappa_half:.5f} 1/nm")
print(f"shift of kappa on halving: {kappa_half - kappa:.5f} 1/nm")
print(f"continuum kappa: {kappa_cont:.5f} 1/nm")
print(f"exp(2*(kappa_cont-kappa)*d): {np.exp(2 * (kappa_cont - kappa) * d):.4f} (no unit)")
G0 = 2 * sc.e**2 / sc.h
print(f"one-channel conductance with spin, 0 K: {G0 * T0:.4e} S")

# ---- neglected effect: image force between two ideal metal planes
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * permittivity) * 1e9   # eV nm


def image_lowering(position):
    u = position / d
    return coulomb / (2 * d) * (-0.5 * (digamma(u) + digamma(1 - u)) - np.euler_gamma)


n = np.arange(1, 200001)
for position in (0.125, 0.9, 2.0):
    images = (np.sum(1 / (n * d) - 1 / (2 * n * d - 2 * position)
                     - 1 / (2 * n * d + 2 * position)) - 1 / (2 * position))
    assert abs(-0.5 * coulomb * images - image_lowering(position)) < 1e-6
positions = (np.arange(N) + 0.5) * a
lowering = image_lowering(positions)
T_image = scatter(E, eb - lowering, tb, t, tc)[0]
print(f"relative permittivity (rough): {permittivity:.1f} (no unit)")
print(f"image lowering, first site: {lowering[0]:.4f} eV; mid-layer: {image_lowering(d / 2):.4f} eV")
print(f"T with image force / T: {T_image / T0:.3f} (no unit)")

# ---- neglected effect: heavy mass along the transport direction
tb_heavy = kinetic_unit / (mass_heavy * a**2)
eb_heavy = barrier + 2 * tb_heavy
kappa_heavy = np.arccosh((eb_heavy - E) / (2 * tb_heavy)) / a
T_heavy = t_formula(E, N, eb_heavy, tb_heavy, t, tc)
print(f"heavy mass (rough): {mass_heavy:.2f} electron masses; kappa: {kappa_heavy:.4f} 1/nm")
print(f"T heavy / T light: {T_heavy / T0:.3e} (no unit)")

# ---- neglected effect: valence band, two-band estimate
for gap in (gap_small, gap_large):
    kappa_two = kappa_cont * np.sqrt(1 - barrier / gap)
    coupling = np.sqrt(kinetic_unit / mass * gap)
    two_band = np.array([[0, 1j * coupling * kappa_two],
                         [1j * coupling * kappa_two, -gap]])
    assert min(abs(np.linalg.eigvals(two_band) + barrier)) < 1e-9
    gain = np.exp(2 * (kappa_cont - kappa_two) * d)
    print(f"two-band, gap {gap:.1f} eV (rough): kappa {kappa_two:.4f} 1/nm, T factor {gain:.2f}")

# ---- neglected effect: temperature of use
temperature = 300.0
kT = sc.k * temperature / sc.e


def thermal_average(low, high, points):
    energy = np.linspace(low, high, points)
    weight = 1 / (4 * kT * np.cosh(energy / (2 * kT))**2)
    return simpson(weight * t_formula(energy, N, eb, tb, t, tc), x=energy)


below = thermal_average(-1.0, barrier, 8001)
above = thermal_average(barrier, 2.0, 8001)
assert abs(thermal_average(-1.0, barrier, 16001) / below - 1) < 1e-6
assert abs(thermal_average(barrier, 2.0, 16001) / above - 1) < 1e-4
print(f"temperature: {temperature:.0f} K; thermal energy: {kT:.5f} eV")
print(f"conductance at 300 K / at 0 K: {(below + above) / T0:.4f} (no unit)")
print(f"over-barrier share at 300 K: {above / (below + above):.3e} (no unit)")

# ---- neglected effect: finite bias with a uniform field in the layer
bias = 0.1
window = np.linspace(-bias / 2, bias / 2, 21)
ramp = bias * (0.5 - positions / d)
T_bias = [scatter(e, eb + ramp, tb, t, tc, bias / 2, -bias / 2)[0] for e in window]
ratio = simpson(T_bias, x=window) / (bias * T0)
print(f"bias: {bias:.2f} V; field in layer: {bias / d * 10:.3f} MV/cm")
print(f"0 K current at this bias / linear response: {ratio:.4f} (no unit)")
print(f"energy gained from bias / smaller gap: {bias / gap_small:.3f} (no unit)")

print("done: every assertion held")
```

Printed output:

```
site spacing: 0.25 nm; sites: 16; thickness: 4.00 nm
barrier above Fermi level (rough): 0.65 eV
light mass (rough): 0.19 electron masses
lead hopping t: 1.50 eV; end-bond hopping tc: 2.00 eV
barrier hopping tb: 3.2084 eV
barrier site energy from Fermi level: 7.0668 eV
lead phase per site ka: 1.5708 rad
x: -1.101296 (no unit); gamma: 0.83115 (no unit)
U_16(x): 2140.979 (no unit)
U_15(x): -1370.088 (no unit)
U_14(x): 876.767 (no unit)
F_16: 2746.659 (no unit)
transmission, Chebyshev formula: 3.66277e-07 (no unit)
transmission, site equations: 3.66277e-07 (no unit)
kappa*a: 0.44639 (no unit); prefactor P: 0.58539 (no unit)
N=1: T 3.6288e-01, P*exp(-2*kappa*N*a) 2.3973e-01 (no unit)
N=2: T 1.1811e-01, P*exp(-2*kappa*N*a) 9.8173e-02 (no unit)
N=4: T 1.6994e-02, P*exp(-2*kappa*N*a) 1.6464e-02 (no unit)
N=8: T 4.6346e-04, P*exp(-2*kappa*N*a) 4.6305e-04 (no unit)
N=12: T 1.3024e-05, P*exp(-2*kappa*N*a) 1.3023e-05 (no unit)
N=16: T 3.6628e-07, P*exp(-2*kappa*N*a) 3.6628e-07 (no unit)
amplitude decay constant kappa: 1.78555 1/nm
transmission decay constant 2*kappa: 3.57110 1/nm
slope of -ln T from N=15 to 16: 3.57111 1/nm
decades of transmission lost: 1.5509 per nm
kappa with spacing halved: 1.79663 1/nm
shift of kappa on halving: 0.01108 1/nm
continuum kappa: 1.80041 1/nm
exp(2*(kappa_cont-kappa)*d): 1.1262 (no unit)
one-channel conductance with spin, 0 K: 2.8379e-11 S
relative permittivity (rough): 11.7 (no unit)
image lowering, first site: 0.2462 eV; mid-layer: 0.0213 eV
T with image force / T: 1.626 (no unit)
heavy mass (rough): 0.92 electron masses; kappa: 3.8155 1/nm
T heavy / T light: 6.136e-07 (no unit)
two-band, gap 1.1 eV (rough): kappa 1.1515 1/nm, T factor 179.63
two-band, gap 4.0 eV (rough): kappa 1.6476 1/nm, T factor 3.39
temperature: 300 K; thermal energy: 0.02585 eV
conductance at 300 K / at 0 K: 1.1061 (no unit)
over-barrier share at 300 K: 5.253e-07 (no unit)
bias: 0.10 V; field in layer: 0.250 MV/cm
0 K current at this bias / linear response: 1.0385 (no unit)
energy gained from bias / smaller gap: 0.091 (no unit)
done: every assertion held
```
